**Sommerfeld factor for an electron or positron at a proton**

For two point charges with reduced mass μ and relative momentum k (Hartree atomic units, no relativity), the density at zero separation relative to the incident density is S(η) = 2πη/(e^{2πη} − 1), with η = Z₁Z₂μ/k, tending to 2π|η| for slow electrons (η < 0) and to 2πη e^{−2πη} for slow positrons (η > 0). The program asserts that ψ = N e^{ikz} f(k(r − z)) solves the three-dimensional equation by finite differences, that the integral forms of f and of the s-wave u agree with the power series and with radial integration, that |Γ(1 + iη)|² = πη/sinh πη agrees with quadrature, and that N f with N = e^{−πη/2}Γ(1 + iη) tends to an incident wave of unit modulus plus the outgoing Rutherford wave. It asserts that 1/A², with A the asymptotic amplitude of the integrated s-wave of unit initial slope, matches S, its slow and fast limits and the relations between S(η) and S(−η), and that an exponentially screened potential extrapolates to S as the screening length R grows. It also asserts the barrier integral πη, the zero-energy WKB invariant 1/(2π) at μ = 1, and the continuity of the density per unit energy across the ionisation threshold. The output lists S for several η and works out an electron and a positron on a proton at 1 eV, where |η| = 3.688 and S is 23.17 and 2.006 × 10⁻⁹. A table from 0.1 to 1000 eV follows, and the exact factor is found to exceed both slow limits by 1% at 25.2 eV.

## Numerical verification

```python
# Result under test (Hartree atomic units, point Coulomb potential Z1*Z2/r, reduced mass mu):
#   S(eta) = |psi(0)|^2 / (incident density) = 2 pi eta / (exp(2 pi eta) - 1), eta = Z1 Z2 mu / k.
# Slow electron on proton (eta<0): S -> 2 pi |eta|; slow positron (eta>0): S -> 2 pi eta exp(-2 pi eta).
# Symbols: rho = k r; s = k(r - z); psi = N exp(ikz) f(s), f(0) = 1; N = exp(-pi eta/2) Gamma(1+i eta);
# u(rho) regular s-wave with u'(0) = 1 and asymptotic amplitude A, S = 1/A^2;
# B = int_0^1 t^(-i eta) (1-t)^(i eta) dt, G(x) = int_0^1 exp(xt) t^(-i eta)(1-t)^(i eta) dt / B.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, roots_laguerre, eval_genlaguerre
pi = np.pi

def sommerfeld(eta):
    return 2*pi*eta/np.expm1(2*pi*eta)
def slow_limit(eta):
    return 2*pi*abs(eta)*(np.exp(-2*pi*eta) if eta > 0 else 1.0)
def norm_N(eta):
    return np.exp(-pi*eta/2)*gamma(1 + 1j*eta)
def f_series(eta, s):
    c, f, df = 1.0 + 0j, 0j, 0j
    for n in range(70):
        f = f + c*s**n
        c = c*(eta + 1j*n)/(n + 1)**2
        df = df + (n + 1)*c*s**n
    return f, df
def radial(eta, end, screen=np.inf, k2=1.0):
    r0 = 1e-6
    rhs = lambda r, y: [y[1], (2*eta*np.exp(-r/screen)/r - k2)*y[0]]
    sol = solve_ivp(rhs, (r0, end), [r0 + eta*r0**2, 1 + 2*eta*r0], method="DOP853", rtol=1e-10, atol=1e-14)
    return sol.y[0, -1], sol.y[1, -1]
def wkb_invariant(eta, end, k2=1.0):
    u, du = radial(eta, end, k2=k2)
    q = np.sqrt(k2 - 2*eta/end)
    dq = eta/(end**2*q)
    return q*u*u + (du + dq*u/(2*q))**2/q
def S_ode(eta):
    return 1/wkb_invariant(eta, 200.0)   # WKB error about |eta|/rho^3

# exp(iz) f(r-z) solves the three-dimensional equation (finite differences), and only for the right sign
def psi(eta, p):
    return np.exp(1j*p[2])*f_series(eta, np.linalg.norm(p) - p[2])[0]
for eta in (-1.3, 0.8):
    p, h = np.array([0.7, -1.1, -0.9]), 0.01
    lap = sum((-psi(eta, p+2*h*e) + 16*psi(eta, p+h*e) - 30*psi(eta, p) + 16*psi(eta, p-h*e)
               - psi(eta, p-2*h*e))/(12*h*h) for e in np.eye(3))
    r = np.linalg.norm(p)
    assert abs(lap + (1 - 2*eta/r)*psi(eta, p)) < 1e-6
    assert abs(lap + (1 + 2*eta/r)*psi(eta, p)) > 1e-2

# the Kummer operator on the integrand of G is a total t-derivative
t, x, et = sp.symbols("t x eta")
w = sp.exp(x*t)*t**(-sp.I*et)*(1 - t)**(sp.I*et)
ident = x*sp.diff(w, x, 2) + (2 - x)*sp.diff(w, x) - (1 - sp.I*et)*w + sp.diff(w*t*(1 - t), t)
assert abs(complex(ident.subs({t: 0.37, x: 2.3*sp.I, et: 0.9}).evalf())) < 1e-12

# integral representations by quadrature with t = 1/(1+exp(-y))
y = np.arange(-40, 40, 0.02)
ty = 1/(1 + np.exp(-y))
one_minus = 1/(1 + np.exp(y))
for eta in (-2.0, -0.4, 0.7, 1.5):
    wt = 0.02*np.exp(-1j*eta*y)*ty*one_minus
    B = wt.sum()
    assert abs(B/(pi*eta/np.sinh(pi*eta)) - 1) < 1e-10
    assert abs(B/abs(gamma(1 + 1j*eta))**2 - 1) < 1e-10
    s = 4.0
    f, df = f_series(eta, s)
    assert abs((wt*np.exp(1j*s*ty)*(1 - 1j*s*one_minus)).sum()/B - f) < 1e-9*max(1, abs(f))
    assert abs(eta*(wt*np.exp(1j*s*ty)).sum()/B - df) < 1e-9*max(1, abs(df))  # df/ds = eta G(is)
    rho = 3.0
    u = radial(eta, rho)[0]
    assert abs(rho*np.exp(-1j*rho)*(wt*np.exp(2j*rho*ty)).sum()/B - u) < 1e-7*max(1, abs(u))
    c, wc = np.polynomial.legendre.leggauss(40)   # spherical average of exp(iz) f
    avg = 0.5*(wc*np.exp(1j*rho*c)*f_series(eta, rho*(1 - c))[0]).sum()
    assert abs(avg - u/rho) < 1e-7*max(1, abs(u))

# large-s form of N f, from integrating the f equation outward; remainder is O(1/s^2)
for eta in (-1.0, 1.0):
    s = 400.0
    sol = solve_ivp(lambda a, v: [v[1], (eta*v[0] - (1 - 1j*a)*v[1])/a], (0.5, s),
                    np.array(f_series(eta, 0.5), dtype=complex), method="DOP853", rtol=1e-10, atol=1e-13)
    Nf = norm_N(eta)*sol.y[0, -1]
    incident = s**(1j*eta)*(1 + eta**2/(1j*s))
    scattered = -eta*gamma(1 + 1j*eta)/gamma(1 - 1j*eta)*np.exp(1j*s)*s**(-1j*eta - 1)
    assert abs(Nf - incident - scattered) < 1e-4 and abs(Nf - incident) > 1e-3
    phase = 200.0 - eta*np.log(400.0) + np.angle(gamma(1 + 1j*eta))
    assert abs(radial(eta, 200.0)[0]*abs(norm_N(eta)) - np.sin(phase)) < 1e-2   # remainder O(1/rho)

# final formula, symmetry and limits against the integrated radial equation
So = {e: S_ode(e) for e in (-3.0, -1.0, -0.3, -0.02, 0.02, 0.3, 1.0, 2.0)}
print("eta, S from radial integration, S formula (dimensionless)")
for e, v in So.items():
    assert abs(v/sommerfeld(e) - 1) < 2e-5 and abs(v/abs(norm_N(e))**2 - 1) < 2e-5
    assert abs(v/slow_limit(e)*(1 - np.exp(-2*pi*abs(e))) - 1) < 2e-5
    print(f"  {e:+.2f}  {v:.6e}  {sommerfeld(e):.6e}")
for e in (0.3, 1.0):
    assert abs(So[-e]/So[e]/np.exp(2*pi*e) - 1) < 4e-5 and abs(So[-e] - So[e] - 2*pi*e) < 1e-4
assert abs(So[-3.0]/slow_limit(-3.0) - 1) < 2e-5 and abs(So[2.0]/slow_limit(2.0) - 1) < 2e-5
for e in (-0.02, 0.02):
    assert abs(So[e] - (1 - pi*e + (pi*e)**2/3)) < 2e-6

# screened potential: free sine amplitude at infinity, extrapolated in 1/R
print("screened 2 eta exp(-rho/R)/rho: eta, 1/A^2 at R = 15, 30, 60, extrapolated, formula")
for e in (-0.5, 0.5):
    a, b, c = [1/sum(v*v for v in radial(e, 18*R, screen=R)) for R in (15.0, 30.0, 60.0)]
    ext = (8*c - 6*b + a)/3
    assert abs(ext/sommerfeld(e) - 1) < 1e-3 and abs(c - sommerfeld(e)) < abs(a - sommerfeld(e))
    print(f"  {e:+.1f}  {a:.5f}  {b:.5f}  {c:.5f}  {ext:.5f}  {sommerfeld(e):.5f}")

# barrier integral, zero-energy invariant and threshold continuity (mu = 1)
assert abs(mp.quad(lambda r: mp.sqrt(3.4/r - 1), [0, 1.7, 3.4]) - pi*1.7) < 1e-7
I0 = wkb_invariant(-1.0, 2000.0, k2=0.0)   # relative WKB error at most about 3/(64 r)
assert abs(2*pi*I0 - 1) < 3e-4
print(f"zero-energy invariant (mu=1): 2 pi I = {2*pi*I0:.5f}")
n = 20
xg, wg = roots_laguerre(40)
L = eval_genlaguerre(n - 1, 1, xg)
norm = (n/2)**3*(wg*xg**2*L**2).sum()
assert abs((n/2)*(wg*L**2).sum()/norm*n**3/2 - 1) < 1e-8
dens_n = eval_genlaguerre(n - 1, 1, 0.0)**2/norm/(4*pi)
assert abs(dens_n*pi*n**3 - 1) < 1e-8
below = dens_n/((1/(n - 1)**2 - 1/(n + 1)**2)/4)
above = (1/3)*So[-3.0]/(2*pi**2)
assert abs(below/above - 1) < 3/n**2   # central level spacing differs from 1/n^3 by the fraction 2/n^2
print(f"mu=1 density per energy: bound n=20 {below:.5f}, continuum k=1/3 {above:.5f} bohr^-3/hartree")

# worked example: electron and positron on a proton
Eh = sc.physical_constants["Hartree energy in eV"][0]
a0 = sc.physical_constants["Bohr radius"][0]
mu = sc.m_p/(sc.m_p + sc.m_e)
E = 1.0/Eh
k = np.sqrt(2*mu*E)
eta = mu/k
v_si = np.sqrt(2*sc.e/(mu*sc.m_e))
assert abs(sc.e**2/(4*pi*sc.epsilon_0*sc.hbar*v_si)/eta - 1) < 1e-8
print(f"hartree = {Eh:.6f} eV, alpha^2 = {sc.alpha**2:.3e}")
print(f"mu = {mu:.6f} m_e")
print(f"E = 1 eV = {E:.6f} hartree")
print(f"k = {k:.6f} 1/bohr, v = {k/mu:.6f} a.u., v/c = {v_si/sc.c:.4e}")
print(f"|eta| = {eta:.5f}, 2 pi |eta| = {2*pi*eta:.4f}, exp(-2 pi |eta|) = {np.exp(-2*pi*eta):.4e}")
print(f"positron turning point 1/E = {1/E:.3f} bohr = {a0/E*1e9:.4f} nm")
print(f"electron: S = {sommerfeld(-eta):.4f}, limit {slow_limit(-eta):.4f}, integrated {S_ode(-eta):.4f}")
print(f"positron: S = {sommerfeld(eta):.4e}, limit {slow_limit(eta):.4e}, integrated {S_ode(eta):.4e}")
print(f"ratio electron/positron = {sommerfeld(-eta)/sommerfeld(eta):.4e}")
print("E (eV), |eta|, v/c, S electron, S positron, S/slow limit")
for ev in (0.1, 1.0, 10.0, 100.0, 1000.0):
    e = np.sqrt(mu*Eh/(2*ev))
    assert abs(S_ode(-e)/sommerfeld(-e) - 1) < 2e-5 and abs(S_ode(e)/sommerfeld(e) - 1) < 2e-5
    print(f"  {ev:g}  {e:.4f}  {sc.alpha/e:.2e}  {sommerfeld(-e):.4f}  {sommerfeld(e):.4e}  {sommerfeld(e)/slow_limit(e):.4f}")
print(f"fast form 1 - pi eta + (pi eta)^2/3 at 1000 eV: electron {1+pi*e+(pi*e)**2/3:.4f}, positron {1-pi*e+(pi*e)**2/3:.4f}")
e1 = brentq(lambda e: sommerfeld(-e)/slow_limit(-e) - 1.01, 0.1, 3)
assert abs(e1 - np.log(101)/(2*pi)) < 1e-9
print(f"S/slow limit = 1.01 at |eta| = {e1:.4f}, E = {mu/(2*e1**2):.4f} hartree = {mu/(2*e1**2)*Eh:.2f} eV")
print(f"threshold density mu^2/pi = {mu**2/pi:.5f} bohr^-3/hartree; at 1 eV {mu*k*sommerfeld(-eta)/(2*pi**2):.5f}")
print("every check passed")
```

Running it gives:

```
eta, S from radial integration, S formula (dimensionless)
  -3.00  1.884956e+01  1.884956e+01
  -1.00  6.294941e+00  6.294941e+00
  -0.30  2.222395e+00  2.222395e+00
  -0.02  1.064147e+00  1.064147e+00
  +0.02  9.384837e-01  9.384837e-01
  +0.30  3.374391e-01  3.374391e-01
  +1.00  1.175544e-02  1.175544e-02
  +2.00  4.382338e-05  4.382339e-05
screened 2 eta exp(-rho/R)/rho: eta, 1/A^2 at R = 15, 30, 60, extrapolated, formula
  -0.5  3.26766  3.27565  3.27958  3.28348  3.28348
  +0.5  0.15716  0.14959  0.14576  0.14189  0.14189
zero-energy invariant (mu=1): 2 pi I = 0.99998
mu=1 density per energy: bound n=20 0.31672, continuum k=1/3 0.31831 bohr^-3/hartree
hartree = 27.211386 eV, alpha^2 = 5.325e-05
mu = 0.999456 m_e
E = 1 eV = 0.036749 hartree
k = 0.271033 1/bohr, v = 0.271180 a.u., v/c = 1.9789e-03
|eta| = 3.68759, 2 pi |eta| = 23.1698, exp(-2 pi |eta|) = 8.6595e-11
positron turning point 1/E = 27.211 bohr = 1.4400 nm
electron: S = 23.1698, limit 23.1698, integrated 23.1698
positron: S = 2.0064e-09, limit 2.0064e-09, integrated 2.0064e-09
ratio electron/positron = 1.1548e+10
E (eV), |eta|, v/c, S electron, S positron, S/slow limit
  0.1  11.6612  6.26e-04  73.2693  1.1078e-30  1.0000
  1  3.6876  1.98e-03  23.1698  2.0064e-09  1.0000
  10  1.1661  6.26e-03  7.3318  4.8213e-03  1.0007
  100  0.3688  1.98e-02  2.5703  2.5336e-01  1.1093
  1000  0.1166  6.26e-02  1.4107  6.7799e-01  1.9253
fast form 1 - pi eta + (pi eta)^2/3 at 1000 eV: electron 1.4111, positron 0.6784
S/slow limit = 1.01 at |eta| = 0.7345, E = 0.9262 hartree = 25.20 eV
threshold density mu^2/pi = 0.31796 bohr^-3/hartree; at 1 eV 0.31796
every check passed
```
